# Real zone-centre frequencies do not prove dynamical stability: verification in Python

```python
"""
Result under test: a diatomic chain can have a real zone-centre optical
frequency and stable long waves, yet an unstable zone-boundary phonon.

Symbols: atoms A (mass_a) and B (mass_b), period a; springs k_ab between
neighbours, g_a between A atoms and g_b between B atoms one period apart;
beta = quartic B-B stiffness. Bond energy of B-B: g_b D^2/2 + beta D^4/4.
Working units: displacement nm, spring N/m, energy 1e-18 J, beta N/m/nm^2.
Squared frequencies are in THz^2; a negative one means an unstable mode.
A signed frequency is sign(w2)*sqrt(|w2|), negative when imaginary.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize

U = sc.atomic_mass
mass_a, mass_b = 178.49 * U, 15.999 * U
k_ab, g_a, g_b, beta = 35.0, 80.0, -25.0, 2000.0
a_nm = 0.25
TO_THZ2 = 1.0 / (4 * np.pi**2 * 1e24)
TO_MEV = 1e-18 / sc.e * 1e3
rng = np.random.default_rng(7)


def energy(z, ga=g_a, gb=g_b):
    """Energy of a ring; z = (A0, B0, A1, B1, ...) displacements."""
    u, v = z[0::2], z[1::2]
    du, dv = np.roll(u, -1) - u, np.roll(v, -1) - v
    e = 0.5 * k_ab * ((v - u)**2 + (np.roll(u, -1) - v)**2)
    e = e + 0.5 * ga * du**2 + 0.5 * gb * dv**2 + 0.25 * beta * dv**4
    return e.sum()


def gradient(z):
    u, v = z[0::2], z[1::2]
    du, dv = np.roll(u, -1) - u, np.roll(v, -1) - v
    ta, tb = g_a * du, g_b * dv + beta * dv**3
    g = np.empty_like(z)
    g[0::2] = k_ab * (2 * u - v - np.roll(v, 1)) - ta + np.roll(ta, 1)
    g[1::2] = k_ab * (2 * v - u - np.roll(u, -1)) - tb + np.roll(tb, 1)
    return g


def hessian(z, ga=g_a, gb=g_b, h=1e-4):
    """Second derivatives by central differences of the energy."""
    n = len(z)
    hess, step = np.zeros((n, n)), h * np.eye(n)
    for i in range(n):
        for j in range(i + 1):
            val = sum(s * t * energy(z + s * step[i] + t * step[j], ga, gb)
                      for s in (1, -1) for t in (1, -1)) / (4 * h * h)
            hess[i, j] = hess[j, i] = val
    return hess


def ring_w2(z, ga=g_a, gb=g_b, ma=mass_a, mb=mass_b):
    root = np.sqrt(np.tile([ma, mb], len(z) // 2))
    mat = hessian(z, ga, gb) / np.outer(root, root)
    return np.linalg.eigvalsh(mat) * TO_THZ2


def bloch(theta, gb=g_b):
    """Dynamical matrix in s^-2 at theta = q*a."""
    s = 1 - np.cos(theta)
    off = -2 * k_ab * np.cos(theta / 2) / np.sqrt(mass_a * mass_b)
    return np.array([[(2 * k_ab + 2 * g_a * s) / mass_a, off],
                     [off, (2 * k_ab + 2 * gb * s) / mass_b]])


def branches(theta, ga=g_a, gb=g_b):
    """Closed-form squared frequencies from trace and determinant."""
    x = np.sin(theta / 2)**2
    tr = (2*k_ab + 4*ga*x) / mass_a + (2*k_ab + 4*gb*x) / mass_b
    det = 4*x*(k_ab**2 + 2*k_ab*(ga + gb) + 4*ga*gb*x) / (mass_a*mass_b)
    r = np.sqrt(tr**2 / 4 - det)
    return np.array([tr / 2 - r, tr / 2 + r]) * TO_THZ2


def signed(w2):
    return np.sign(w2) * np.sqrt(abs(w2))


def count_unstable(w2):
    return int(np.sum(w2 < -1e-2))


# Real-space spectrum of a ring against the closed-form branches.
n_ring = 8
thetas = 2 * np.pi * np.arange(n_ring) / n_ring
w2_ring = ring_w2(np.zeros(2 * n_ring))
w2_formula = np.sort(np.concatenate([branches(t) for t in thetas]))
assert np.allclose(w2_ring, w2_formula, atol=2e-3)

# The primitive cell sees only the k_ab springs.
w2_opt = 2 * k_ab * (1 / mass_a + 1 / mass_b) * TO_THZ2
for ga_try, gb_try in ((g_a, g_b), (0.0, g_b), (10.0, 30.0)):
    assert np.allclose(ring_w2(np.zeros(2), ga_try, gb_try),
                       [0, w2_opt], atol=2e-3)

# Zone boundary: the two sublattices decouple.
w2_zb_a = (2 * k_ab + 4 * g_a) / mass_a * TO_THZ2
w2_zb_b = (2 * k_ab + 4 * g_b) / mass_b * TO_THZ2
w2_pair = ring_w2(np.zeros(4))
assert np.allclose(w2_pair, np.sort([0, w2_opt, w2_zb_a, w2_zb_b]), atol=2e-3)
assert w2_opt > 0 > w2_zb_b
grid = np.linspace(0.001, np.pi, 1001)
lowest = np.array([np.linalg.eigvalsh(bloch(t))[0] for t in grid])
assert np.argmin(lowest) == len(grid) - 1

# Long waves and the edge of the unstable window.
stiff = k_ab + 2 * g_a + 2 * g_b
speed = a_nm * 1e-9 * np.sqrt(stiff / (2 * (mass_a + mass_b)))
small = 1e-3
slope = np.sqrt(np.linalg.eigvalsh(bloch(small))[0]) * a_nm * 1e-9 / small
assert abs(slope / speed - 1) < 1e-4
x_c = k_ab * stiff / (-4 * g_a * g_b)
theta_c = 2 * np.arcsin(np.sqrt(x_c))
theta_root = brentq(lambda t: np.linalg.eigvalsh(bloch(t))[0], 0.1, np.pi)
assert abs(theta_c - theta_root) < 1e-8

# Mode counts: supercells, exchanged masses, and the chain without g_a.
counts = {n: count_unstable(ring_w2(np.zeros(2 * n))) for n in (1, 2, 3, 4, 8)}
assert counts[1] == 0 and counts[2] == 1
for n, found in counts.items():
    folded = 2 * np.pi * np.arange(n) / n
    assert found == np.sum(np.sin(folded / 2)**2 > x_c)
swapped = ring_w2(np.zeros(2 * n_ring), ma=mass_b, mb=mass_a)
assert count_unstable(swapped) == counts[n_ring]
count_no_ga = count_unstable(ring_w2(np.zeros(2 * n_ring), ga=0.0))
assert count_no_ga == n_ring - 1

# Newtonian growth of a tiny alternating B displacement.
kappa_fs = 2 * np.pi * np.sqrt(-w2_zb_b) * 1e-3
masses4 = np.tile([mass_a, mass_b], 2)
start = np.array([0, 1e-6, 0, -1e-6])
t_end = 100.0
sol = solve_ivp(lambda t, y: np.concatenate(
    [y[4:], -gradient(y[:4]) / masses4 * 1e-30]), (0, t_end),
    np.concatenate([start, np.zeros(4)]), rtol=1e-9, atol=1e-15)
growth = sol.y[1, -1] / start[1]
assert abs(growth / np.cosh(kappa_fs * t_end) - 1) < 1e-4

# Finite distortion: formulae against free relaxation from random starts.
z_test = rng.normal(0, 0.02, 12)
g_num = [(energy(z_test + 1e-5 * e) - energy(z_test - 1e-5 * e)) / 2e-5
         for e in np.eye(12)]
assert np.allclose(g_num, gradient(z_test), atol=1e-6)
d0 = np.sqrt(-(k_ab + 2 * g_b) / (8 * beta))
depth = (k_ab + 2 * g_b)**2 / (16 * beta)


def relax(n):
    return minimize(energy, rng.normal(0, 0.01, 2 * n), jac=gradient,
                    method="BFGS", options={"gtol": 1e-9})


one, two = relax(1), relax(2)
assert abs(one.fun) < 1e-10 and abs(one.x[0] - one.x[1]) < 1e-6
assert abs(two.fun + 2 * depth) < 1e-8
assert abs(abs(two.x[1] - two.x[3]) / 2 - d0) < 1e-6
assert abs(two.x[0] - two.x[2]) < 1e-6
for trial in range(12):
    assert relax(6).fun >= -6 * depth - 1e-9

# Spectrum of the distorted phase.
g_b_new = -1.5 * k_ab - 2 * g_b
z_new = np.zeros(2 * n_ring)
z_new[1::2] = d0 * (-1.0)**np.arange(n_ring)
assert np.max(abs(gradient(z_new))) < 1e-10
w2_new = ring_w2(z_new)
w2_new_formula = np.sort(np.concatenate(
    [branches(t, gb=g_b_new) for t in thetas]))
assert np.allclose(w2_new, w2_new_formula, atol=2e-3)
assert count_unstable(w2_new) == 0
w2_folded = -2 * w2_zb_b
assert np.min(abs(ring_w2(two.x) - w2_folded)) < 2e-3


def spread_nm(temp, n):
    """Harmonic rms fluctuation of the B-B separation, distorted phase."""
    total = 0.0
    for t in 2 * np.pi * np.arange(1, n) / n:
        w2, vec = np.linalg.eigh(bloch(t, g_b_new))
        w = np.sqrt(w2)
        occ = 1.0 if temp == 0 else 1 / np.tanh(sc.hbar*w / (2*sc.k*temp))
        total += np.sum(vec[1]**2 * 2 * (1 - np.cos(t))
                        * sc.hbar / (2 * mass_b * w) * occ)
    return np.sqrt(total / n) * 1e9


# Classical limit from the inverse real-space stiffness matrix.
bond = np.zeros(2 * n_ring)
bond[1], bond[3] = -1, 1
hot = 1e5
inv = np.linalg.pinv(hessian(z_new), rcond=1e-6)
classical = np.sqrt(sc.k * hot * bond @ inv @ bond) * 1e9
assert abs(spread_nm(hot, n_ring) / classical - 1) < 1e-4
spreads = {t: spread_nm(t, 400) for t in (0, 300, 400)}
assert abs(spread_nm(300, 200) / spreads[300] - 1) < 0.01

# Size of the omitted macroscopic field, with rough HfO2 parameters.
charge, eps_inf, volume_nm3 = 5.5, 5.0, 0.033
field_k = (charge * sc.e)**2 / (sc.epsilon_0 * eps_inf * volume_nm3 * 1e-27)
w2_field = field_k * (1 / mass_a + 1 / (2 * mass_b)) * TO_THZ2
pol = np.array([1, -0.5, -0.5])
root3 = np.sqrt([mass_a, mass_b, mass_b])
field_mat = field_k * np.outer(pol, pol) / np.outer(root3, root3)
assert abs(np.linalg.eigvalsh(field_mat)[-1] * TO_THZ2 / w2_field - 1) < 1e-10
f_lo = np.sqrt(w2_opt + w2_field)

to_cm = 1e12 / (sc.c * 100)
print(f"mass A (Hf), mass B (O): {mass_a/U:.2f}, {mass_b/U:.3f} u")
print(f"period a: {a_nm:.2f} nm")
print(f"springs K, G_A, G_B: {k_ab:.1f}, {g_a:.1f}, {g_b:.1f} N/m")
print(f"quartic beta: {beta:.0f} N/m per nm^2")
print(f"K + 2 G_B: {k_ab + 2*g_b:.1f} N/m")
print(f"K + 2 G_A + 2 G_B: {stiff:.1f} N/m")
print(f"zone-centre optical frequency: {signed(w2_opt):.3f} THz"
      f" = {signed(w2_opt)*to_cm:.1f} cm^-1")
print(f"zone-boundary A frequency: {signed(w2_zb_a):.3f} THz")
print(f"zone-boundary B squared frequency: {w2_zb_b:.2f} THz^2")
print(f"zone-boundary B signed frequency: {signed(w2_zb_b):.3f} THz"
      f" = {signed(w2_zb_b)*to_cm:.1f} cm^-1")
print(f"long-wave speed: {speed:.0f} m/s")
print(f"x_c: {x_c:.4f}; unstable above qa/pi: {theta_c/np.pi:.4f}")
print("signed frequencies, negative = imaginary:")
for frac in (0.25, 0.5, 0.75, 1.0):
    lo, hi = signed(branches(frac * np.pi))
    print(f"  qa/pi = {frac:.2f}: lower {lo:.3f}, upper {hi:.3f} THz")
for n, found in counts.items():
    print(f"unstable modes in a {n}-cell supercell: {found}")
print(f"unstable modes, {n_ring} cells, masses exchanged: "
      f"{count_unstable(swapped)}")
print(f"unstable modes, {n_ring} cells, G_A = 0: {count_no_ga}")
print(f"growth time 1/kappa: {1/kappa_fs:.2f} fs")
print(f"growth factor after {t_end:.0f} fs: {growth:.2f}")
print(f"B displacement d0: {d0:.4f} nm")
print(f"energy gain per cell: {depth*TO_MEV:.2f} meV")
print(f"relaxed energy, one-cell start: {abs(one.fun)*TO_MEV:.2f} meV")
print(f"relaxed energy per cell, two-cell start: {two.fun/2*TO_MEV:.2f} meV")
print(f"B-B spring in distorted phase: {g_b_new:.1f} N/m")
print(f"folded mode in distorted phase: {signed(w2_folded):.3f} THz"
      f" = {signed(w2_folded)*to_cm:.1f} cm^-1")
for temp in (300, 400):
    kt = sc.k * temp / sc.e * 1e3
    print(f"kT at {temp} K: {kt:.2f} meV; depth/kT: {depth*TO_MEV/kt:.2f}")
print(f"static B-B separation change 2 d0: {2*d0:.4f} nm")
for temp, val in spreads.items():
    print(f"rms B-B spread at {temp} K: {val:.4f} nm;"
          f" ratio to 2 d0: {val/(2*d0):.3f}")
print(f"rough HfO2 charge, permittivity, volume: {charge:.1f} e,"
      f" {eps_inf:.1f}, {volume_nm3:.3f} nm^3")
print(f"field term alone: {np.sqrt(w2_field):.1f} THz")
print(f"longitudinal optical estimate: {f_lo:.1f} THz")
print("all tests passed")
```

Running it gives:

```
mass A (Hf), mass B (O): 178.49, 15.999 u
period a: 0.25 nm
springs K, G_A, G_B: 35.0, 80.0, -25.0 N/m
quartic beta: 2000 N/m per nm^2
K + 2 G_B: -15.0 N/m
K + 2 G_A + 2 G_B: 145.0 N/m
zone-centre optical frequency: 8.528 THz = 284.5 cm^-1
zone-boundary A frequency: 5.773 THz
zone-boundary B squared frequency: -28.60 THz^2
zone-boundary B signed frequency: -5.348 THz = -178.4 cm^-1
long-wave speed: 3746 m/s
x_c: 0.6344; unstable above qa/pi: 0.5866
signed frequencies, negative = imaginary:
  qa/pi = 0.25: lower 1.767, upper 7.723 THz
  qa/pi = 0.50: lower 2.287, upper 5.787 THz
  qa/pi = 0.75: lower -3.992, upper 5.533 THz
  qa/pi = 1.00: lower -5.348, upper 5.773 THz
unstable modes in a 1-cell supercell: 0
unstable modes in a 2-cell supercell: 1
unstable modes in a 3-cell supercell: 2
unstable modes in a 4-cell supercell: 1
unstable modes in a 8-cell supercell: 3
unstable modes, 8 cells, masses exchanged: 3
unstable modes, 8 cells, G_A = 0: 7
growth time 1/kappa: 29.76 fs
growth factor after 100 fs: 14.42
B displacement d0: 0.0306 nm
energy gain per cell: 43.89 meV
relaxed energy, one-cell start: 0.00 meV
relaxed energy per cell, two-cell start: -43.89 meV
B-B spring in distorted phase: -2.5 N/m
folded mode in distorted phase: 7.564 THz = 252.3 cm^-1
kT at 300 K: 25.85 meV; depth/kT: 1.70
kT at 400 K: 34.47 meV; depth/kT: 1.27
static B-B separation change 2 d0: 0.0612 nm
rms B-B spread at 0 K: 0.0092 nm; ratio to 2 d0: 0.150
rms B-B spread at 300 K: 0.0131 nm; ratio to 2 d0: 0.214
rms B-B spread at 400 K: 0.0148 nm; ratio to 2 d0: 0.242
rough HfO2 charge, permittivity, volume: 5.5 e, 5.0, 0.033 nm^3
field term alone: 17.3 THz
longitudinal optical estimate: 19.3 THz
all tests passed
```
